# Electron counting on the GaAs(001) beta2(2x4) surface: verification in Python

```python
"""Electron counting on the GaAs(001) beta2(2x4) surface.

Result under test: per (2x4) cell there are A = 6 As dangling hybrids,
G = 4 Ga dangling hybrids and D = 3 As-As dimers, and the neutral electron
number fills all bonds and As dangling hybrids, leaving Ga ones empty.
Surplus of electrons: S = 3G/4 + D/2 - 3A/4 (zero for beta2).

Model: four hybrids per atom, level -d on As and +d on Ga, coupling -V2
along each bond, coupling -V1 between hybrids of one atom.  The lower face
is closed by pseudo-hydrogen carrying 5/4 electron and the As hybrid level.
Lateral sites are stored in half units of the (1x1) surface period.
Layer 0 is the top As layer; even layers are As, odd layers are Ga.
"""
import numpy as np

N_LAYERS = 6
CELL_X, CELL_Y = 4, 8
OFFSETS = [(0, 0), (0, 1), (1, 1), (1, 0)]
AS_DIRS = [(-1, 1, 0), (-1, -1, 0), (1, 0, 1), (1, 0, -1)]
GA_DIRS = [(-1, 0, 1), (-1, 0, -1), (1, 1, 0), (1, -1, 0)]
MESH = 4


def directions(layer):
    return AS_DIRS if layer % 2 == 0 else GA_DIRS


def build_slab(top_as_rows, missing_ga_rows):
    """Place atoms, then find bonds, dimers and dangling hybrids."""
    atoms = []
    for layer in range(N_LAYERS):
        ox, oy = OFFSETS[layer % 4]
        for j in range(4):
            for i in range(2):
                x, y = ox + 2 * i, oy + 2 * j
                if layer == 0 and y not in top_as_rows:
                    continue
                if layer == 1 and y in missing_ga_rows:
                    continue
                atoms.append((layer, x, y))
    site = {atom: index for index, atom in enumerate(atoms)}
    bonds, broken, caps = [], set(), []
    for a, (layer, x, y) in enumerate(atoms):
        for h, (dn, dx, dy) in enumerate(directions(layer)):
            target = (layer + dn, (x + dx) % CELL_X, (y + dy) % CELL_Y)
            if target in site:
                if layer % 2 == 0:
                    b = site[target]
                    back = directions(target[0]).index((-dn, -dx, -dy))
                    shift = ((x + dx) // CELL_X, (y + dy) // CELL_Y)
                    bonds.append((4 * a + h, 4 * b + back, shift))
            elif layer + dn == N_LAYERS:
                caps.append(4 * a + h)
            else:
                broken.add(4 * a + h)
    # As atoms that lost both upward bonds pair up along x.
    rows = {}
    for a, (layer, x, y) in enumerate(atoms):
        if layer % 2 == 0 and 4 * a in broken and 4 * a + 1 in broken:
            rows.setdefault((layer, y), []).append((x, a))
    dimers = []
    for members in rows.values():
        assert len(members) == 2
        (_, left), (_, right) = sorted(members)
        dimers.append((4 * left, 4 * right + 1, (0, 0)))
        broken -= {4 * left, 4 * right + 1}
    as_db = sorted(o for o in broken if atoms[o // 4][0] % 2 == 0)
    ga_db = sorted(o for o in broken if atoms[o // 4][0] % 2 == 1)
    n_as = sum(atom[0] % 2 == 0 for atom in atoms)
    n_ga = len(atoms) - n_as
    electrons = 5 * n_as + 3 * n_ga + 1.25 * len(caps)
    return dict(atoms=atoms, bonds=bonds, dimers=dimers, caps=caps,
                as_db=as_db, ga_db=ga_db, n_as=n_as, n_ga=n_ga,
                electrons=electrons)


def pairs_at_bond_length(slab):
    """Count atom pairs at the zincblende bond length, from coordinates."""
    xyz = np.array([(x, y, layer) for layer, x, y in slab["atoms"]], float)
    delta = xyz[:, None, :] - xyz[None, :, :]
    delta[..., 0] -= CELL_X * np.round(delta[..., 0] / CELL_X)
    delta[..., 1] -= CELL_Y * np.round(delta[..., 1] / CELL_Y)
    # Cubic lattice constant = 1.
    delta *= np.array([1 / np.sqrt(8), 1 / np.sqrt(8), 0.25])
    dist = np.sqrt((delta ** 2).sum(axis=2))
    upper = dist[np.triu_indices(len(xyz), 1)]
    assert upper.min() > np.sqrt(3) / 4 - 1e-9
    return int(np.sum(np.abs(upper - np.sqrt(3) / 4) < 1e-6))


def local_surplus(slab):
    return (0.75 * len(slab["ga_db"]) + 0.5 * len(slab["dimers"])
            - 0.75 * len(slab["as_db"]))


def global_surplus(slab):
    n_bonds = len(slab["bonds"]) + len(slab["dimers"]) + len(slab["caps"])
    return slab["electrons"] - 2 * (n_bonds + len(slab["as_db"]))


def solve(slab, d, v2, v1):
    """Fill the levels with the neutral electron number; return results."""
    n_atoms, n_caps = len(slab["atoms"]), len(slab["caps"])
    size = 4 * n_atoms + n_caps
    base = np.zeros((size, size), complex)
    for a, (layer, _, _) in enumerate(slab["atoms"]):
        block = slice(4 * a, 4 * a + 4)
        level = -d if layer % 2 == 0 else d
        base[block, block] = -v1 * (np.ones((4, 4)) - np.eye(4))
        base[block, block] += level * np.eye(4)
    for c, orbital in enumerate(slab["caps"]):
        cap = 4 * n_atoms + c
        base[cap, cap] = -d
        base[cap, orbital] = base[orbital, cap] = -v2
    energies, weights = [], []
    for ix in range(MESH):
        for iy in range(MESH):
            ham = base.copy()
            for p, q, (rx, ry) in slab["bonds"] + slab["dimers"]:
                phase = np.exp(2j * np.pi * (ix * rx + iy * ry) / MESH)
                ham[p, q] += -v2 * phase
                ham[q, p] += -v2 * np.conj(phase)
            e, c = np.linalg.eigh(ham)
            energies.append(e)
            weights.append(np.abs(c.T) ** 2)
    energies = np.concatenate(energies)
    weights = np.concatenate(weights)
    order = np.argsort(energies)
    n_occ = int(round(MESH ** 2 * slab["electrons"] / 2))
    population = 2 * weights[order[:n_occ]].sum(axis=0) / MESH ** 2
    top, bottom = energies[order[n_occ - 1]], energies[order[n_occ]]
    return dict(top=top, bottom=bottom, gap=bottom - top,
                as_pop=population[slab["as_db"]],
                ga_pop=population[slab["ga_db"]])


beta2 = build_slab({0, 2}, {5})
beta = build_slab({0, 2, 4}, set())
full = build_slab({0, 2, 4, 6}, set())

# Geometry and counting, each by two roads.
for slab in (beta2, beta, full):
    assert pairs_at_bond_length(slab) == len(slab["bonds"])
    assert abs(local_surplus(slab) - global_surplus(slab)) < 1e-12
assert len(beta2["as_db"]) == 6
assert len(beta2["ga_db"]) == 4
assert len(beta2["dimers"]) == 3
assert global_surplus(beta2) == 0
assert global_surplus(beta) == 0
assert global_surplus(full) == -4

# Occupation from diagonalization, without use of the dangling-bond count.
D_LEVEL, V2, V1 = 2.0, 4.0, 0.8
decoupled = solve(beta2, D_LEVEL, V2, 0.0)
assert np.allclose(decoupled["as_pop"], 2, atol=1e-9)
assert np.allclose(decoupled["ga_pop"], 0, atol=1e-9)
assert abs(decoupled["gap"] - 2 * D_LEVEL) < 1e-9

res2 = solve(beta2, D_LEVEL, V2, V1)
res_beta = solve(beta, D_LEVEL, V2, V1)
res_full = solve(full, D_LEVEL, V2, V1)
res_swap = solve(beta2, -D_LEVEL, V2, V1)
gap_bound = 2 * D_LEVEL - 4 * V1
for res in (res2, res_beta):
    assert res["gap"] >= gap_bound
    assert res["as_pop"].min() > 1.8
    assert res["ga_pop"].max() < 0.2
# Four electrons short: As dangling bands are partly empty, no clear gap.
assert res_full["as_pop"].mean() < 1.75
assert res_full["gap"] < 0.5
# Reversed level order: same count, but the Ga hybrids are filled.
assert res_swap["ga_pop"].min() > 1.5
assert res_swap["as_pop"].mean() < 1.0

print("beta2(2x4), counts per cell")
for layer in range(4):
    number = sum(atom[0] == layer for atom in beta2["atoms"])
    kind = "As" if layer % 2 == 0 else "Ga"
    print(f"  layer {layer + 1}: {number} {kind} atoms")
print(f"  As dimers D: {len(beta2['dimers'])}")
print(f"  As dangling hybrids A: {len(beta2['as_db'])}")
print(f"  Ga dangling hybrids G: {len(beta2['ga_db'])}")
print(f"  released by Ga hybrids: {0.75 * len(beta2['ga_db']):.2f} e")
print(f"  released by dimers: {0.5 * len(beta2['dimers']):.2f} e")
print(f"  needed by As hybrids: {0.75 * len(beta2['as_db']):.2f} e")
print("Six-layer beta2 slab, whole-cell count")
print(f"  As atoms: {beta2['n_as']}, Ga atoms: {beta2['n_ga']}")
print(f"  pseudo-hydrogens: {len(beta2['caps'])}")
print(f"  valence electrons: {beta2['electrons']:.2f}")
print(f"  As-Ga bonds: {len(beta2['bonds'])}")
two_centre = sum(len(beta2[key]) for key in ("bonds", "dimers", "caps"))
print(f"  all two-centre bonds: {two_centre}")
print(f"  states to fill: {two_centre + len(beta2['as_db'])}")
print("Surplus S (electrons per cell)")
for name, slab in (("beta2", beta2), ("beta", beta), ("4 dimers", full)):
    print(f"  {name}: D={len(slab['dimers'])}, A={len(slab['as_db'])},"
          f" G={len(slab['ga_db'])}, S={global_surplus(slab):+.2f}")
print(f"Model: d={D_LEVEL} eV, V2={V2} eV, V1={V1} eV,"
      f" mesh {MESH}x{MESH}")
print(f"  gap at V1=0: {decoupled['gap']:.3f} eV")
print(f"  lower bound on gap: {gap_bound:.3f} eV")
print(f"  beta2 highest filled level: {res2['top']:.3f} eV")
print(f"  beta2 lowest empty level: {res2['bottom']:.3f} eV")
print("Gap at neutral filling and electrons per dangling hybrid")
for name, res in (("beta2", res2), ("beta", res_beta),
                  ("4 dimers", res_full), ("beta2 reversed", res_swap)):
    print(f"  {name}: gap {res['gap']:.3f} eV")
    print(f"    As: mean {res['as_pop'].mean():.3f},"
          f" min {res['as_pop'].min():.3f}, max {res['as_pop'].max():.3f}")
    if len(res["ga_pop"]):
        print(f"    Ga: mean {res['ga_pop'].mean():.3f},"
              f" min {res['ga_pop'].min():.3f},"
              f" max {res['ga_pop'].max():.3f}")
print("checks complete")
```

Printed output:

```
beta2(2x4), counts per cell
  layer 1: 4 As atoms
  layer 2: 6 Ga atoms
  layer 3: 8 As atoms
  layer 4: 8 Ga atoms
  As dimers D: 3
  As dangling hybrids A: 6
  Ga dangling hybrids G: 4
  released by Ga hybrids: 3.00 e
  released by dimers: 1.50 e
  needed by As hybrids: 4.50 e
Six-layer beta2 slab, whole-cell count
  As atoms: 20, Ga atoms: 22
  pseudo-hydrogens: 16
  valence electrons: 186.00
  As-Ga bonds: 68
  all two-centre bonds: 87
  states to fill: 93
Surplus S (electrons per cell)
  beta2: D=3, A=6, G=4, S=+0.00
  beta: D=3, A=6, G=4, S=+0.00
  4 dimers: D=4, A=8, G=0, S=-4.00
Model: d=2.0 eV, V2=4.0 eV, V1=0.8 eV, mesh 4x4
  gap at V1=0: 4.000 eV
  lower bound on gap: 0.800 eV
  beta2 highest filled level: -1.676 eV
  beta2 lowest empty level: 1.392 eV
Gap at neutral filling and electrons per dangling hybrid
  beta2: gap 3.068 eV
    As: mean 1.950, min 1.949, max 1.951
    Ga: mean 0.033, min 0.033, max 0.033
  beta: gap 3.056 eV
    As: mean 1.950, min 1.949, max 1.951
    Ga: mean 0.033, min 0.033, max 0.033
  4 dimers: gap 0.000 eV
    As: mean 1.494, min 1.466, max 1.523
  beta2 reversed: gap 0.045 eV
    As: mean 0.560, min 0.432, max 0.815
    Ga: mean 1.974, min 1.974, max 1.974
checks complete
```
